# Spherical averages U and J of the Coulomb interaction in atomic shells: verification in Python

```python
"""
Result under test: for one atomic shell of angular momentum l,
  U = mean over all orbital pairs of the direct integral = F^0,
  U - J = mean over distinct pairs of (direct - exchange),
  J = (F^2+F^4)/14 for d, J = (286F^2+195F^4+250F^6)/6435 for f.
F^k: Slater radial integrals; u(r) = r R(r): normalized radial function.
V[a,b,c,d] = int int a*(1) b*(2) c(1) d(2) / r12, Hartree atomic units.
Model shells: u(r) proportional to r^n exp(-zeta r).
"""
from itertools import combinations
from math import comb, factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import lpmv
from pyscf import gto

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)
X, WX = np.polynomial.legendre.leggauss(24)


def theta_part(l, m):
    """Spherical harmonic Y_lm without its factor exp(i m phi)."""
    a = abs(m)
    norm = sqrt((2*l + 1)/(4*pi)*factorial(l - a)/factorial(l + a))
    sign = (-1)**a if m < 0 else 1
    return sign*norm*lpmv(a, l, X)


def angular_c(k, l, m1, m2):
    """sqrt(4 pi/(2k+1)) times the integral of Y*_lm1 Y_k,m1-m2 Y_lm2."""
    q = m1 - m2
    if abs(q) > k:
        return 0.0
    f = theta_part(l, m1)*theta_part(k, q)*theta_part(l, m2)
    return sqrt(4*pi/(2*k + 1))*2*pi*np.sum(WX*f)


def coulomb_tensor(l, F):
    """Tensor in complex harmonics, m = -l..l, from Slater integrals F."""
    n = 2*l + 1
    V = np.zeros((n, n, n, n))
    for k, Fk in F.items():
        c = np.array([[angular_c(k, l, a - l, b - l) for b in range(n)]
                      for a in range(n)])
        for a in range(n):
            for b in range(n):
                for p in range(n):
                    q = a + b - p
                    if 0 <= q < n:
                        V[a, b, p, q] += Fk*c[a, p]*c[q, b]
    return V


def rotate(V, C):
    """Tensor for new orbitals new_a = sum_i C[a,i] old_i."""
    return np.einsum("ai,bj,ck,dl,ijkl->abcd", C.conj(), C.conj(), C, C, V,
                     optimize=True)


def complex_from_real(l):
    """Complex harmonics as rows over real ones ordered m = -l..l."""
    C = np.zeros((2*l + 1, 2*l + 1), complex)
    C[l, l] = 1
    for m in range(1, l + 1):
        C[l + m, l + m] = (-1)**m/sqrt(2)
        C[l + m, l - m] = 1j*(-1)**m/sqrt(2)
        C[l - m, l + m] = 1/sqrt(2)
        C[l - m, l - m] = -1j/sqrt(2)
    return C


def pair_tables(V):
    direct = np.einsum("abab->ab", V).real
    exchange = np.einsum("abba->ab", V).real
    return direct, exchange


def averages(V):
    """U, J from their definitions, and the plain distinct-pair exchange."""
    D, K = pair_tables(V)
    off = ~np.eye(len(D), dtype=bool)
    U = D.mean()
    return U, U - (D - K)[off].mean(), K[off].mean()


def slater_quadrature(u, kmax, rmax=15.0):
    """F^k from the double radial integral, inner variable s = r t."""
    x, w = np.polynomial.legendre.leggauss(240)
    r, wr = rmax*(x + 1)/2, rmax*w/2
    y, v = np.polynomial.legendre.leggauss(100)
    t, wt = (y + 1)/2, v/2
    norm = np.sum(wr*u(r)**2)
    outer = wr*u(r)**2
    inner = u(np.outer(r, t))**2
    return {k: 2*outer @ inner @ (wt*t**k)/norm**2
            for k in range(0, kmax + 1, 2)}


def slater_closed(n, zeta, k):
    val = quad(lambda t: t**(2*n + k)*(1 + t)**(-4*n - 1), 0, 1,
               epsabs=1e-16, epsrel=1e-12)[0]
    return 4*zeta*comb(4*n, 2*n)*val


def J_formula(l, F):
    if l == 2:
        return (F[2] + F[4])/14
    return (286*F[2] + 195*F[4] + 250*F[6])/6435


# Exact weights from Legendre polynomials against the stated fractions
x = sp.symbols("x")
weights = {}
for l in (2, 3):
    for k in range(0, 2*l + 1, 2):
        poly = sp.expand(sp.legendre(l, x)**2*sp.legendre(k, x))
        weights[l, k] = sp.integrate(poly, (x, -1, 1))/2
    assert weights[l, 0] == sp.Rational(1, 2*l + 1)
    for k in range(2, 2*l + 1, 2):
        unit = {j: sp.Integer(int(j == k)) for j in range(0, 2*l + 1, 2)}
        coef = sp.Rational(2*l + 1, 2*l)*weights[l, k]
        assert coef == J_formula(l, unit)

# Gaussian shells: repulsion integrals made without a multipole expansion
gauss_results = {}
for l in (2, 3):
    exps, coefs = (0.8, 2.5), (0.6, 0.5)
    mol = gto.M(atom="Be 0 0 0", verbose=0,
                basis={"Be": [[l, [exps[0], coefs[0]],
                               [exps[1], coefs[1]]]]})
    V_real = mol.intor("int2e_sph", aosym="s1").transpose(0, 2, 1, 3)

    def u_gauss(r):
        return sum(c*a**((2*l + 3)/4)*r**(l + 1)*np.exp(-a*r*r)
                   for a, c in zip(exps, coefs))

    F = slater_quadrature(u_gauss, 2*l)
    V_complex = rotate(V_real, complex_from_real(l))
    assert np.allclose(V_complex, coulomb_tensor(l, F), atol=1e-9, rtol=0)
    U, J, plain = averages(V_real)
    assert abs(U - F[0]) < 1e-9 and abs(J - J_formula(l, F)) < 1e-9
    gauss_results[l] = (U, F[0], J, J_formula(l, F))
    # U and J survive any unitary change of orbitals; the plain mean does not
    n = 2*l + 1
    Q = np.linalg.qr(rng.normal(size=(n, n))
                     + 1j*rng.normal(size=(n, n)))[0]
    U2, J2, plain2 = averages(rotate(V_real, Q))
    assert abs(U2 - U) < 1e-10 and abs(J2 - J) < 1e-10
    assert abs(plain2 - plain) > 1e-4

# Worked model shells
shells = {2: ("3d", 3, 3.0), 3: ("4f", 4, 5.0)}
slater, tensors, UJ = {}, {}, {}
for l, (name, n, zeta) in shells.items():
    F = {k: slater_closed(n, zeta, k) for k in range(0, 2*l + 1, 2)}
    F_num = slater_quadrature(lambda r: r**n*np.exp(-zeta*r), 2*l)
    assert all(abs(F[k] - F_num[k]) < 1e-9 for k in F)
    V = coulomb_tensor(l, F)
    U, J, _ = averages(V)
    assert abs(U - F[0]) < 1e-10 and abs(J - J_formula(l, F)) < 1e-10
    slater[l], tensors[l], UJ[l] = F, V, (U, J)

# Basis dependence of the plain means in the d shell
F, V = slater[2], tensors[2]
U, J = UJ[2]
V_real = rotate(V, complex_from_real(2).conj().T)
D, K = pair_tables(V_real)
off = ~np.eye(5, dtype=bool)
self_real, direct_off, exchange_off = np.diag(D), D[off].mean(), K[off].mean()
exchange_off_complex = averages(V)[2]
for _ in range(5):
    v = rng.normal(size=5)
    v /= np.linalg.norm(v)
    self_v = np.einsum("a,b,c,d,abcd", v, v, v, v, V_real).real
    assert abs(self_v - F[0] - 4*(F[2] + F[4])/49) < 1e-10
assert np.allclose(self_real, U + 8*J/7, atol=1e-10, rtol=0)
assert abs(direct_off - (U - 2*J/7)) < 1e-10
assert abs(exchange_off - 5*J/7) < 1e-10
assert abs(exchange_off_complex - (2*F[2]/35 + 4*F[4]/63)) < 1e-10


def determinant_mean(D, K, n_up, n_dn):
    """Mean interaction energy over all determinants of given spin counts."""
    energies = []
    for up in combinations(range(len(D)), n_up):
        for dn in combinations(range(len(D)), n_dn):
            e = sum(D[a, b] for a in up for b in dn)
            for spin in (up, dn):
                e += sum(D[a, b] - K[a, b] for a, b in combinations(spin, 2))
            energies.append(e)
    return np.mean(energies)


for nu, nd in ((4, 0), (2, 2), (3, 2), (5, 1)):
    model = U*nu*nd + (U - J)*(nu*(nu - 1) + nd*(nd - 1))/2
    assert abs(determinant_mean(D, K, nu, nd) - model) < 1e-9
E40, E22 = determinant_mean(D, K, 4, 0), determinant_mean(D, K, 2, 2)
assert abs(E22 - E40 - 4*J) < 1e-9

# Two parallel-spin d electrons: levels by diagonalization
pairs = list(combinations(range(5), 2))
H = np.array([[V[a, b, c, d] - V[a, b, d, c] for c, d in pairs]
              for a, b in pairs])
levels = np.linalg.eigvalsh(H)
assert np.ptp(levels[:7]) < 1e-10 and np.ptp(levels[7:]) < 1e-10
assert levels[7] - levels[6] > 1e-3
E_F, E_P = levels[0], levels[-1]
triplet_mean = (7*E_F + 3*E_P)/10
assert abs(triplet_mean - (F[0] - J_formula(2, F))) < 1e-10

for l in (2, 3):
    for k in range(0, 2*l + 1, 2):
        print(f"weight w_{k} for l={l}: {weights[l, k]}")
for l in (2, 3):
    a, b, c, d = gauss_results[l]
    print(f"Gaussian shell l={l}: U direct {a:.8f}, F^0 {b:.8f} hartree")
    print(f"Gaussian shell l={l}: J direct {c:.8f}, formula {d:.8f} hartree")
for l, (name, n, zeta) in shells.items():
    print(f"{name} model: n = {n}, zeta = {zeta:.1f} 1/bohr")
    for k, Fk in slater[l].items():
        print(f"{name} F^{k} = {Fk:.6f} hartree")
    for k in range(4, 2*l + 1, 2):
        print(f"{name} F^{k}/F^2 = {slater[l][k]/slater[l][2]:.5f}")
    for label, value in zip("UJ", UJ[l]):
        print(f"{name} {label} = {value:.6f} hartree"
              f" = {value*HARTREE_EV:.4f} eV")
print(f"3d self-repulsion, real orbital = {self_real[0]:.6f} hartree")
print(f"3d mean direct, distinct real = {direct_off:.6f} hartree")
print(f"3d mean exchange, distinct real = {exchange_off:.6f} hartree")
print(f"3d mean exchange, distinct complex = "
      f"{exchange_off_complex:.6f} hartree")
print(f"d2 triplet F level (7 states) = {E_F:.6f} hartree")
print(f"d2 triplet P level (3 states) = {E_P:.6f} hartree")
print(f"d2 weighted triplet mean = {triplet_mean:.6f} hartree")
print(f"3d U - J = {U - J:.6f} hartree")
print(f"d4 mean energy, 4 up 0 down = {E40:.6f} hartree")
print(f"d4 mean energy, 2 up 2 down = {E22:.6f} hartree")
print(f"d4 difference = {E22 - E40:.6f} hartree; 4J = {4*J:.6f} hartree")
print("all good")
```

It prints:

```
weight w_0 for l=2: 1/5
weight w_2 for l=2: 2/35
weight w_4 for l=2: 2/35
weight w_0 for l=3: 1/7
weight w_2 for l=3: 4/105
weight w_4 for l=3: 2/77
weight w_6 for l=3: 100/3003
Gaussian shell l=2: U direct 0.81705251, F^0 0.81705251 hartree
Gaussian shell l=2: J direct 0.05250260, formula 0.05250260 hartree
Gaussian shell l=3: U direct 0.71122250, F^0 0.71122250 hartree
Gaussian shell l=3: J direct 0.03323512, formula 0.03323512 hartree
3d model: n = 3, zeta = 3.0 1/bohr
3d F^0 = 0.774414 hartree
3d F^2 = 0.408789 hartree
3d F^4 = 0.266602 hartree
3d F^4/F^2 = 0.65217
3d U = 0.774414 hartree = 21.0729 eV
3d J = 0.048242 hartree = 1.3127 eV
4f model: n = 4, zeta = 5.0 1/bohr
4f F^0 = 1.004524 hartree
4f F^2 = 0.562804 hartree
4f F^4 = 0.376037 hartree
4f F^6 = 0.278206 hartree
4f F^4/F^2 = 0.66815
4f F^6/F^2 = 0.49432
4f U = 1.004524 hartree = 27.3345 eV
4f J = 0.047217 hartree = 1.2848 eV
3d self-repulsion, real orbital = 0.829548 hartree
3d mean direct, distinct real = 0.760631 hartree
3d mean exchange, distinct real = 0.034459 hartree
3d mean exchange, distinct complex = 0.040286 hartree
d2 triplet F level (7 states) = 0.702232 hartree
d2 triplet P level (3 states) = 0.782031 hartree
d2 weighted triplet mean = 0.726172 hartree
3d U - J = 0.726172 hartree
d4 mean energy, 4 up 0 down = 4.357031 hartree
d4 mean energy, 2 up 2 down = 4.550000 hartree
d4 difference = 0.192969 hartree; 4J = 0.192969 hartree
all good
```
